# Why a defect's Kohn-Sham eigenvalue is not its charge-transition level: test program

```python
"""Kohn-Sham eigenvalue versus thermodynamic (+/0) level of a deep donor.

Result under test, with energies measured from the conduction-band edge:
    eigenvalue(occupied, neutral geometry) = level + curvature - relaxation
    level      = E(neutral, relaxed) - E(plus, relaxed)
    curvature  = eigenvalue at occupation 1 - mean eigenvalue over occupation
    relaxation = E(plus, neutral geometry) - E(plus, relaxed)
and the shifts of level and eigenvalues in a periodic cell of side L.
Model: one electron, Gaussian well, Gaussian core charge +1, fast dielectric
constant EPS_INF, and a linear polar lattice giving the static constant EPS0.
'sigma' is the charge to which the lattice is adapted (its geometry).
Units: eV and nm. Radial charges are 4 pi r^2 times a charge density.
"""
import numpy as np
from scipy import constants as sc
from scipy import fft as sfft
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfc

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18         # eV nm^2
MASS, EPS_INF, EPS0, GAP = 0.30, 4.5, 9.0, 6.1        # rough AlN values
WELL, WIDTH, CORE = 3.5, 0.40, 0.15                   # eV, nm, nm
PHONON = 0.11                                         # eV, rough AlN value
T2 = HB2 / MASS

# ---------- isolated defect: radial sine basis ----------
RMAX, NR = 5.0, 160
h = RMAX / (NR + 1)
r = h * np.arange(1, NR + 1)
k2 = (np.arange(1, NR + 1) * np.pi / RMAX)**2
S = np.sqrt(2 / (NR + 1)) * np.sin(
    np.pi * np.outer(np.arange(1, NR + 1), np.arange(1, NR + 1)) / (NR + 1))
KIN = (S * (T2 * k2)) @ S
KIN_NONPAR = (S * (GAP / 2 * (np.sqrt(1 + 4 * T2 * k2 / GAP) - 1))) @ S
POISSON = (S / k2) @ S
well = -WELL * np.exp(-(r / WIDTH)**2)
core = 4*np.pi*r**2 * np.exp(-r**2/(2*CORE**2)) / ((2*np.pi)**1.5 * CORE**3)


def potential(charge):
    return E2 * (POISSON @ (charge / r) + h*charge.sum() * r/RMAX) / r


def pair(a, b):
    return h * np.sum(potential(a) * b)


V_CORE = potential(core)


def plus_energy(sigma, eps0=EPS0):
    kap = 1 / EPS_INF - 1 / eps0
    return (pair(core, core) / (2 * EPS_INF) - kap * pair(core, sigma)
            + 0.5 * kap * pair(sigma, sigma))


def solve(occ, sigma=None, lsda=True, eps0=EPS0, kin=KIN):
    """Self-consistent defect; sigma=None means a fully relaxed lattice."""
    kap = 1 / EPS_INF - 1 / eps0
    dens = 4 * r**2 * np.exp(-(r / 0.4)**2) / (np.sqrt(np.pi) * 0.4**3)
    change = 1.0
    for _ in range(300):
        lattice = core - occ * dens if sigma is None else sigma
        v = well - V_CORE / EPS_INF + kap * potential(lattice)
        if lsda:
            n = occ * dens / (4 * np.pi * r**2)
            v = v + (occ * potential(dens)
                     - E2 * np.cbrt(6 * n / np.pi)) / EPS_INF
        val, vec = eigh(kin + np.diag(v), subset_by_index=[0, 0])
        u = vec[:, 0]
        new = u**2 / h
        change = np.max(np.abs(new - dens))
        if change < 1e-9:
            dens = new
            break
        dens = 0.5 * dens + 0.5 * new
    assert change < 1e-9
    lattice = core - occ * dens if sigma is None else sigma
    rho = core - occ * dens
    energy = occ * (u @ kin @ u + np.sum(well * u**2))
    energy += (pair(core, core) - 2*occ*pair(core, dens)) / (2 * EPS_INF)
    energy += -kap*pair(rho, lattice) + 0.5*kap*pair(lattice, lattice)
    if lsda:
        n = occ * dens / (4 * np.pi * r**2)
        ex = -0.75 * np.cbrt(6/np.pi) * h * np.sum(n**(4/3) * 4*np.pi*r**2)
        energy += (occ**2 * pair(dens, dens) / 2 + E2 * ex) / EPS_INF
    return dict(E=energy, eig=val[0], dens=dens, sigma=lattice)


# Poisson solver against the analytic potential of a Gaussian charge
assert np.max(np.abs(V_CORE - E2*erf(r/(np.sqrt(2)*CORE))/r)) < 1e-5
# local exchange prefactor against the exchange integral of a polarized gas
gas, _ = quad(lambda x: 1.5 * x**2 * (
    1 + (1 - x*x) / (2*x) * np.log((1 + x) / (1 - x))), 0, 1)
n_test = 0.7
assert abs(gas * np.cbrt(6*np.pi**2*n_test) / np.pi
           - 0.75 * np.cbrt(6 / np.pi) * n_test**(1/3)) < 1e-6

neutral = solve(1.0)
sig0 = neutral["sigma"]
e_plus, e_plus_vert = plus_energy(core), plus_energy(sig0)
level = neutral["E"] - e_plus
vertical = neutral["E"] - e_plus_vert
relax = e_plus_vert - e_plus
curvature = neutral["eig"] - vertical
empty = solve(0.0)

# mean eigenvalue over occupation (f = t^3 removes the cube-root behaviour)
x, w = np.polynomial.legendre.leggauss(8)
t, w = (x + 1) / 2, w / 2
janak = sum(wi * 3 * ti**2 * solve(ti**3, sig0)["eig"]
            for ti, wi in zip(t, w))
half = solve(0.5, sig0)["eig"]
assert abs(janak - vertical) < 1e-4
assert curvature > 0 and abs(half - vertical) < 0.25 * curvature
kappa = 1 / EPS_INF - 1 / EPS0
assert abs(relax - 0.5*kappa*pair(neutral["dens"], neutral["dens"])) < 1e-7
assert abs(neutral["eig"] - (level + janak*0 + neutral["eig"] - janak
                             - relax)) < 2e-4
for step in (-0.2, 0.2):
    moved = solve(1.0, sig0 + step * (core - sig0))
    assert moved["E"] > neutral["E"]

# functional without self-interaction: exact for one electron in this model
exact = solve(1.0, lsda=False)
level_ex = exact["E"] - e_plus
relax_ex = plus_energy(exact["sigma"]) - e_plus
relax0_ex = solve(1.0, core, lsda=False)["E"] - exact["E"]
assert abs(exact["eig"] + relax_ex - level_ex) < 1e-6
assert abs(empty["eig"] - relax0_ex - level_ex) < 1e-6
assert exact["eig"] < level_ex < empty["eig"]

# ---------- periodic cells: three-dimensional plane waves ----------
m = np.arange(-5, 6)
R2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
R2 = R2[R2 > 0].astype(float)


def madelung(eta):
    return -(np.sum(erfc(eta * np.sqrt(R2)) / np.sqrt(R2))
             + np.sum(np.exp(-np.pi**2 * R2 / eta**2) / (np.pi * R2))
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


ALPHA = madelung(2.0)
assert abs(ALPHA - madelung(1.6)) < 1e-8


def cell_solve(L, occ, shift=0.25):
    """Relaxed lattice; Bloch vector = shift*(1,1,1)*2pi/L."""
    npt = int(round(L / 0.1))
    vol, dv = L**3, (L / npt)**3
    g = 2 * np.pi * sfft.fftfreq(npt, L / npt)
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    q = g + shift * 2 * np.pi / L
    kin = T2*(q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2)
    coul = np.zeros_like(g2)
    coul[g2 > 0] = 4 * np.pi * E2 / g2[g2 > 0]
    core_g = np.exp(-g2 * CORE**2 / 2)
    wellr = sfft.ifftn(-WELL * np.pi**1.5 * WIDTH**3
                       * np.exp(-g2 * WIDTH**2 / 4)).real / dv
    phi = sfft.ifftn(np.exp(-g2 * 0.08)).astype(complex)
    phi /= np.sqrt(np.sum(np.abs(phi)**2) * dv)
    dens, s, err = np.abs(phi)**2, 0.8, 1.0
    for _ in range(500):
        rho_g = core_g - occ * sfft.fftn(dens) * dv
        v = wellr - sfft.ifftn(coul * rho_g).real / dv / EPS0
        if occ:
            v = v - E2 / EPS_INF * np.cbrt(6 * occ * dens / np.pi)
        tphi = sfft.ifftn(kin * sfft.fftn(phi))
        eig = np.sum(phi.conj() * (tphi + v * phi)).real * dv
        new = sfft.ifftn(sfft.fftn((eig + s - v) * phi) / (kin + s))
        new /= np.sqrt(np.sum(np.abs(new)**2) * dv)
        nd = np.abs(new)**2
        err = np.sqrt(np.sum(np.abs(new - phi)**2) * dv)
        err += np.sum(np.abs(nd - dens)) * dv
        phi, dens = new, 0.5 * dens + 0.5 * nd
        if err < 1e-7:
            break
    assert err < 1e-7
    dens = np.abs(phi)**2
    rho_g = core_g - occ * sfft.fftn(dens) * dv

    def cpair(a, b):
        return np.sum(coul * a.conj() * b).real / vol
    tphi = sfft.ifftn(kin * sfft.fftn(phi))
    band = np.sum(phi.conj() * (tphi + wellr * phi)).real * dv
    ex = -0.75 * np.cbrt(6/np.pi) * np.sum((occ*dens)**(4/3)) * dv
    e0 = occ*band + cpair(rho_g, rho_g)/(2*EPS0) + E2*ex/EPS_INF
    ep = cpair(core_g, core_g) / (2 * EPS0)
    epv = (cpair(core_g, core_g) / (2 * EPS_INF)
           - kappa*cpair(core_g, rho_g) + 0.5*kappa*cpair(rho_g, rho_g))
    return dict(eig=eig, level=e0 - ep, vertical=e0 - epv)


def pair_shift(a, b, L):
    """Change of the pair energy of two radial charges in the cell."""
    qa, qb = h * a.sum(), h * b.sum()
    ma, mb = h * np.sum(a * r**2), h * np.sum(b * r**2)
    return E2*(-ALPHA*qa*qb/L + 2*np.pi/(3*L**3) * (qa*mb + qb*ma))


cells = {}
for L in (1.5, 2.0, 3.0):
    c0, cp = cell_solve(L, 1.0), cell_solve(L, 0.0)
    gg = pair_shift(core, core, L)
    raw = np.array([c0["level"], c0["vertical"], c0["eig"], cp["eig"]])
    predicted = np.array([
        -gg / (2 * EPS0),
        -gg / (2 * EPS_INF) + kappa * pair_shift(core, sig0, L),
        -pair_shift(sig0, neutral["dens"], L) / EPS0,
        -pair_shift(core, empty["dens"], L) / EPS0])
    cells[L] = (raw, predicted)
isolated = np.array([level, vertical, neutral["eig"], empty["eig"]])
raw3, pred3 = cells[3.0]
residual3 = raw3 - pred3 - isolated
assert np.max(np.abs(residual3)) < 0.005, residual3
assert raw3[0] - level > 0.05
wrong_screening = -pair_shift(core, core, 3.0) / (2 * EPS0)
assert abs(raw3[1] - vertical - wrong_screening) > 0.03
gamma = cell_solve(1.5, 0.0, shift=0.0)["eig"]

# ---------- electron density in compensated material ----------
TEMP, ND, NA = 300.0, 1e17, 2e16                      # K, cm^-3, cm^-3
KT = sc.k * TEMP / sc.e
NC = 2*(MASS*sc.m_e*sc.k*TEMP/(2*np.pi*sc.hbar**2))**1.5 * 1e-6


def electrons(lev):
    n1 = NC / 2 * np.exp(lev / KT)
    b, d = NA + n1, ND - NA
    return 2 * n1 * d / (b + np.sqrt(b * b + 4 * n1 * d))


def fermi_density(ef):
    eta = ef / KT
    val, _ = quad(lambda y: np.sqrt(y)*np.exp(-y)/(1+np.exp(eta-y)), 0, 60)
    return NC * np.exp(eta) * 2 / np.sqrt(np.pi) * val


ef = brentq(lambda z: fermi_density(z) + NA
            - ND / (1 + 2 * np.exp((z - level) / KT)), -3, -0.03, xtol=1e-13)
assert abs(fermi_density(ef) / electrons(level) - 1) < 1e-3

# ---------- size of neglected effects ----------
nonpar = solve(1.0, kin=KIN_NONPAR)
level_np = nonpar["E"] - e_plus
aniso = solve(1.0, eps0=0.9 * EPS0)
level_an = aniso["E"] - plus_energy(core, 0.9 * EPS0)
rigid = solve(1.0, eps0=EPS_INF)
level_rigid = rigid["E"] - plus_energy(core, EPS_INF)
r_pol = np.sqrt(T2 / PHONON)
frohlich = E2 * kappa / (2 * r_pol * PHONON)
vib = 3*KT*np.log(np.sinh(0.9*PHONON/(2*KT)) / np.sinh(PHONON/(2*KT)))
atoms = 4 * 1.5**3 / (np.sqrt(3) / 2 * 0.311**2 * 0.498)
radius = np.sqrt(h * np.sum(neutral["dens"] * r**2))


def show(label, value, unit="eV", form=".3f"):
    print(f"{label}: {value:{form}} {unit}")


print("Inputs (rough AlN host values, round defect values)")
print(f"mass {MASS} m_e, eps_inf {EPS_INF}, eps0 {EPS0}, gap {GAP} eV")
print(f"well {WELL} eV, well width {WIDTH} nm, core width {CORE} nm")
print("Isolated defect, energies from the conduction-band edge")
show("rms radius of the bound electron", radius, "nm")
show("thermodynamic level (+/0)", level)
show("occupied eigenvalue, neutral geometry", neutral["eig"])
show("empty eigenvalue, relaxed plus state", empty["eig"])
show("vertical total-energy difference", vertical)
show("mean eigenvalue over occupation", janak)
show("half-occupied eigenvalue", half)
show("curvature term", curvature)
show("relaxation energy of plus state", relax)
show("occupied eigenvalue minus level", neutral["eig"] - level)
show("same difference with rigid lattice", rigid["eig"] - level_rigid)
print("Functional without self-interaction")
show("level", level_ex)
show("occupied eigenvalue", exact["eig"])
show("relaxation energy, plus state", relax_ex)
show("relaxation energy, neutral state", relax0_ex)
print("Periodic cells (raw value; predicted shift; residual), eV")
show("Madelung constant", ALPHA, "", ".5f")
show("atoms in the 1.5 nm AlN cell, about", atoms, "", ".0f")
names = ("level", "vertical", "occupied eig.", "empty eig.")
for L, (raw, pred) in cells.items():
    for name, a, b, c in zip(names, raw, pred, raw - pred - isolated):
        print(f"L={L} nm {name}: {a:.3f}; {b:+.3f}; {c:+.4f}")
print(f"Electron density at {TEMP:.0f} K, ND {ND:.0e}, NA {NA:.0e} cm^-3")
show("from thermodynamic level", electrons(level), "cm^-3", ".2e")
show("from occupied eigenvalue", electrons(neutral["eig"]), "cm^-3", ".2e")
show("from self-interaction-free occupied eigenvalue",
     electrons(exact["eig"]), "cm^-3", ".2e")
show("from raw 1.5 nm cell level", electrons(cells[1.5][0][0]),
     "cm^-3", ".2e")
show("from raw 1.5 nm cell empty eigenvalue",
     electrons(cells[1.5][0][3]), "cm^-3", ".2e")
print("Neglected effects")
show("nonparabolic kinetic term only: shift of level", level_np - level)
show("same kinetic term: eigenvalue minus level", nonpar["eig"] - level_np)
show("eps0 lower by 10 %: shift of level", level_an - level)
show("polaron shift of band edge (weak coupling)", -frohlich * PHONON)
show("three modes softer by 10 %, free energy", vib)
show("1.5 nm cell: zone-centre minus special-point eigenvalue",
     gamma - cells[1.5][0][3])
print("every check passed")
```

Running it gives:

```
Inputs (rough AlN host values, round defect values)
mass 0.3 m_e, eps_inf 4.5, eps0 9.0, gap 6.1 eV
well 3.5 eV, well width 0.4 nm, core width 0.15 nm
Isolated defect, energies from the conduction-band edge
rms radius of the bound electron: 0.581 nm
thermodynamic level (+/0): -0.646 eV
occupied eigenvalue, neutral geometry: -0.583 eV
empty eigenvalue, relaxed plus state: -0.544 eV
vertical total-energy difference: -0.793 eV
mean eigenvalue over occupation: -0.793 eV
half-occupied eigenvalue: -0.806 eV
curvature term: 0.210 eV
relaxation energy of plus state: 0.147 eV
occupied eigenvalue minus level: 0.063 eV
same difference with rigid lattice: 0.220 eV
Functional without self-interaction
level: -0.689 eV
occupied eigenvalue: -0.839 eV
relaxation energy, plus state: 0.150 eV
relaxation energy, neutral state: 0.145 eV
Periodic cells (raw value; predicted shift; residual), eV
Madelung constant: 2.83730 
atoms in the 1.5 nm AlN cell, about: 324 
L=1.5 nm level: -0.527; +0.145; -0.0255
L=1.5 nm vertical: -0.552; +0.262; -0.0213
L=1.5 nm occupied eig.: -0.588; +0.027; -0.0319
L=1.5 nm empty eig.: -0.296; +0.258; -0.0103
L=2.0 nm level: -0.538; +0.111; -0.0030
L=2.0 nm vertical: -0.585; +0.210; -0.0019
L=2.0 nm occupied eig.: -0.576; +0.011; -0.0041
L=2.0 nm empty eig.: -0.337; +0.208; -0.0006
L=3.0 nm level: -0.571; +0.075; -0.0001
L=3.0 nm vertical: -0.646; +0.146; -0.0000
L=3.0 nm occupied eig.: -0.580; +0.003; -0.0001
L=3.0 nm empty eig.: -0.398; +0.146; -0.0000
Electron density at 300 K, ND 1e+17, NA 2e+16 cm^-3
from thermodynamic level: 1.16e+08 cm^-3
from occupied eigenvalue: 1.34e+09 cm^-3
from self-interaction-free occupied eigenvalue: 6.61e+04 cm^-3
from raw 1.5 nm cell level: 1.16e+10 cm^-3
from raw 1.5 nm cell empty eigenvalue: 8.64e+13 cm^-3
Neglected effects
nonparabolic kinetic term only: shift of level: -0.334 eV
same kinetic term: eigenvalue minus level: 0.087 eV
eps0 lower by 10 %: shift of level: -0.026 eV
polaron shift of band edge (weak coupling): -0.074 eV
three modes softer by 10 %, free energy: -0.017 eV
1.5 nm cell: zone-centre minus special-point eigenvalue: -0.316 eV
every check passed
```
